**Three-valley Richardson constant of 4H-SiC**

For emission along the c axis, $A^*=3A_0\sqrt{m_1m_2}=144$ A cm⁻² K⁻². Here $A_0$ is the free-electron Richardson constant, and $m_1=0.57$ and $m_2=0.28$ are the in-plane valley masses assumed here, in units of the free-electron mass; the result is only as good as these values, and the measured pair 0.58 and 0.31, for example, would give 153. The program asserts agreement between this formula and direct momentum-space flux integrals, and tests its generalization to tilted surfaces and to a bulk energy threshold in the same way. It also checks the density-of-states and emission-velocity route, in which the c-axis mass cancels. Separate assertions test the formulas for the image-force crest, transmission through an ideal parabolic crest, drift-diffusion supply, nonparabolicity and Fermi statistics. For a model diode with a 1.6 eV barrier, the output gives an ideal junction voltage of 1.18 V at 1 A/cm² and 300 K. Image-force lowering is the largest correction evaluated there, with a current factor of 2.2 if the stated barrier excludes it and the static relative permittivity of 10 applies; a lattice too slow to respond fully to the crossing electron would make the factor larger. The drift-diffusion factor of 0.84 is a rough size estimate, and the program does not model interface inhomogeneity or reflection on the metal side of the image-force barrier, which can outweigh the 2% gain found for a parabolic crest.

## Program and output

```python
# Result under test: the c-axis Richardson constant of 4H-SiC is
#   A_star = A0 * 3 * sqrt(m1*m2),  A0 = 4*pi*q*m0*k^2/h^3,
# for three M valleys with masses m1 (Gamma-M), m2 (M-K), m3 (c axis),
# in units of the free-electron mass m0. One-way fluxes are integrated
# directly in momentum space. Corrections are sized for a model diode.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, dblquad, solve_ivp
from scipy.optimize import minimize_scalar

q, kB, h, hbar, m0 = sc.e, sc.k, sc.h, sc.hbar, sc.m_e
m1, m2, m3 = 0.57, 0.28, 0.33
T, T_hot = 300.0, 450.0
kT = kB * T
kT_eV = kT / q
valley_angles = np.deg2rad([0.0, 60.0, 120.0])
A0 = 4 * np.pi * q * m0 * kB**2 / h**3 * 1e-4    # A cm^-2 K^-2
A_valley = A0 * np.sqrt(m1 * m2)
A_star = 3 * A_valley

nodes, weights = np.polynomial.legendre.leggauss(64)


def direct_valley(angle, normal, threshold=0.0):
    """Dimensionless flux and density integrals for outgoing states.

    Wavevector unit: sqrt(m0*kT)/hbar; energy unit: kT.
    threshold is the barrier for the normal part of the energy.
    """
    c, s = np.cos(angle), np.sin(angle)
    axes = np.array([[c, -s, 0], [s, c, 0], [0, 0, 1]])
    inverse_mass = axes @ np.diag([1 / m1, 1 / m2, 1 / m3]) @ axes.T
    helper = np.array([0.0, 1.0, 0.0])
    if abs(normal @ helper) > 0.9:
        helper = np.array([1.0, 0.0, 0.0])
    e1 = np.cross(helper, normal)
    e1 /= np.linalg.norm(e1)
    e2 = np.cross(normal, e1)
    frame = np.array([e1, e2, normal])
    w = frame @ inverse_mass @ frame.T
    half_range = 6.0
    ka = half_range * nodes[:, None, None]
    kb = half_range * nodes[None, :, None]
    step = 0.5 * half_range * (nodes[None, None, :] + 1)
    k_turn = -(w[2, 0] * ka + w[2, 1] * kb) / w[2, 2]
    kn = k_turn + np.sqrt(2 * threshold / w[2, 2]) + step
    energy = 0.5 * (w[0, 0] * ka**2 + w[1, 1] * kb**2
                    + w[2, 2] * kn**2 + 2 * w[0, 1] * ka * kb
                    + 2 * w[0, 2] * ka * kn + 2 * w[1, 2] * kb * kn)
    velocity = w[2, 0] * ka + w[2, 1] * kb + w[2, 2] * kn
    measure = (half_range**3 / 2 * weights[:, None, None]
               * weights[None, :, None] * weights[None, None, :])
    occupied = np.exp(-energy) * measure
    return np.sum(velocity * occupied), np.sum(occupied)


state_density = 2 / (2 * np.pi)**3 * (m0 * kT / hbar**2)**1.5
velocity_unit = np.sqrt(kT / m0)
to_richardson = q * state_density * velocity_unit / T**2 * 1e-4


def direction(polar_deg, azimuth_deg):
    p, a = np.deg2rad([polar_deg, azimuth_deg])
    return np.array([np.sin(p) * np.cos(a), np.sin(p) * np.sin(a),
                     np.cos(p)])


def richardson_for_normal(normal):
    total = 0.0
    for angle in valley_angles:
        n1 = normal[0] * np.cos(angle) + normal[1] * np.sin(angle)
        n2 = -normal[0] * np.sin(angle) + normal[1] * np.cos(angle)
        total += np.sqrt(n1**2 * m2 * m3 + n2**2 * m3 * m1
                         + normal[2]**2 * m1 * m2)
    return A0 * total


# Direct valley sum along c, and equality of the three contributions.
c_axis = direction(0, 0)
direct_c = [direct_valley(a, c_axis) for a in valley_angles]
direct_each = np.array([to_richardson * item[0] for item in direct_c])
direct_sum = direct_each.sum()
assert np.allclose(direct_each, A_valley, rtol=1e-5)
assert abs(direct_sum / A_star - 1) < 1e-5
assert abs(direct_sum - 144) < 0.5

# Tilted surfaces and a threshold imposed on bulk electrons.
for normal in [direction(4, 30), direction(37, 11), direction(90, 30)]:
    numerical = to_richardson * sum(
        direct_valley(a, normal)[0] for a in valley_angles)
    assert abs(numerical / richardson_for_normal(normal) - 1) < 1e-5
for normal in [c_axis, direction(37, 11)]:
    numerical = to_richardson * sum(
        direct_valley(a, normal, 5.0)[0] for a in valley_angles)
    expected = richardson_for_normal(normal) * np.exp(-5.0)
    assert abs(numerical / expected - 1) < 1e-5

# Density and velocity route; m3 cancels in the product.
dos_mass = (m1 * m2 * m3)**(1 / 3)
Nc = 6 * (2 * np.pi * dos_mass * m0 * kT / h**2)**1.5
v_R = np.sqrt(kT / (2 * np.pi * m3 * m0))
direct_Nc = 2 * state_density * sum(item[1] for item in direct_c)
direct_v_R = (state_density * velocity_unit
              * sum(item[0] for item in direct_c) / direct_Nc)
assert abs(direct_Nc / Nc - 1) < 1e-5
assert abs(direct_v_R / v_R - 1) < 1e-5
assert abs(q * direct_Nc * v_R / T**2 * 1e-4 / A_star - 1) < 1e-5

A_offcut = richardson_for_normal(direction(4, 30))
A_side = richardson_for_normal(direction(90, 30))
A_wrong_three = 3 * A0 * dos_mass
A_wrong_total = 3**(2 / 3) * A0 * dos_mass

# Model diode: rough typical values for a nickel-like contact.
barrier = 1.6                 # eV
doping_cm = 1e16              # cm^-3
eps_r = 10.0
mobility_cm = 900.0           # cm2/Vs
drift_um = 10.0
J_target = 1.0                # A/cm2
breakdown_MVcm = 2.5
second_gap = 0.12             # eV
alpha = 0.3                   # 1/eV
eps = eps_r * sc.epsilon_0
doping = doping_cm * 1e6
mobility = mobility_cm * 1e-4


def saturation(temp):
    return A_star * temp**2 * np.exp(-barrier * q / (kB * temp))


def junction_voltage(temp):
    return kB * temp / q * np.log1p(J_target / saturation(temp))


V = junction_voltage(T)
fermi_depth = kT_eV * np.log(Nc / doping)
bending = barrier - fermi_depth - V
assert bending > 5 * kT_eV
field = np.sqrt(2 * q * doping * bending / eps)
width = np.sqrt(2 * eps * bending / (q * doping))

# Image-force crest: location, lowering and curvature.
crest = np.sqrt(q / (16 * np.pi * eps * field))
lowering = np.sqrt(q * field / (4 * np.pi * eps))


def image_potential(x_nm):
    x = x_nm * 1e-9
    return -q / (16 * np.pi * eps * x) - field * x


found = minimize_scalar(lambda x: -image_potential(x),
                        bounds=(0.1, 30), method="bounded",
                        options={"xatol": 1e-8})
assert found.success
assert abs(found.x * 1e-9 / crest - 1) < 1e-4
assert abs(found.fun / lowering - 1) < 1e-7
dx = crest * 1e9 * 1e-3
curvature = (image_potential(found.x + dx) - 2 * image_potential(found.x)
             + image_potential(found.x - dx)) / (dx * 1e-9)**2
assert abs(-curvature / (2 * field / crest) - 1) < 1e-3
image_factor = np.exp(lowering / kT_eV)

# Thermal average of transmission through a parabolic crest.
omega = np.sqrt(2 * q * field / (crest * m3 * m0))
a_crest = hbar * omega / (2 * np.pi * kT)
assert 0 < a_crest < 0.5
crest_factor = np.pi * a_crest / np.sin(np.pi * a_crest)


def crest_integrand(y):
    return np.exp(-y) / (1 + np.exp(-y / a_crest))


crest_direct = (quad(crest_integrand, -60 * a_crest, 0)[0]
                + quad(crest_integrand, 0, 60)[0])
assert abs(crest_direct / crest_factor - 1) < 1e-6

# Drift-diffusion supply to the crest, tested by solving for density.
U = bending / kT_eV
D = mobility * kT_eV
supply_integral = quad(lambda s: np.exp(-U * (2 * s - s**2)), 0, 1)[0]
v_D = D / (width * supply_integral)
supply_factor = 1 / (1 + v_R / v_D)
density_solution = solve_ivp(
    lambda s, n: v_R * width / D + 2 * U * (1 - s) * n,
    (0, 1), [1.0], rtol=1e-9, atol=1e-10)
assert density_solution.success
supply_direct = 1 / (density_solution.y[0, -1] * np.exp(-U))
assert abs(supply_direct / supply_factor - 1) < 1e-6
assert abs(v_D / (mobility * field) - 1) < 0.15

# Nonparabolic flux from the velocity, without using the area formula.
a_np = alpha * kT_eV


def nonparabolic_integrand(kz, kt):
    root = np.sqrt(1 + 4 * a_np * (kz**2 + kt**2))
    energy = (root - 1) / (2 * a_np)
    return 4 * kt * kz / root * np.exp(-energy)


np_direct = dblquad(nonparabolic_integrand, 0, 8, 0, 8)[0]
np_factor = 1 + 2 * a_np
assert abs(np_direct / np_factor - 1) < 1e-6

# Leading Fermi-Dirac correction, tested where it is visible.
z_test = 0.01
fd_direct = quad(lambda e: e * np.exp(-e)
                 / (1 + z_test * np.exp(-e)), 0, 60)[0]
assert abs(fd_direct - (1 - z_test / 4)) < 2e-5
z = np.exp(-(barrier - V) / kT_eV)
second_cold = np.exp(-second_gap / kT_eV)
second_hot = np.exp(-second_gap * q / (kB * T_hot))
series_drop = J_target * drift_um * 1e-4 / (q * doping_cm * mobility_cm)


def show(label, value, unit="", digits=5):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Mass m1, Gamma-M", m1, "m0")
show("Mass m2, M-K", m2, "m0")
show("Mass m3, c axis", m3, "m0")
show("sqrt(m1*m2)", np.sqrt(m1 * m2), "m0")
show("Free-electron A0", A0, "A cm^-2 K^-2")
show("One-valley A", A_valley, "A cm^-2 K^-2")
show("Three-valley A_star", A_star, "A cm^-2 K^-2")
show("Direct k-space sum", direct_sum, "A cm^-2 K^-2")
show("4-degree off-cut A", A_offcut, "A cm^-2 K^-2", 6)
show("Off-cut change", 100 * (A_offcut / A_star - 1), "%", 2)
show("In-plane <11-20> normal A", A_side, "A cm^-2 K^-2")
show("One-valley DOS mass", dos_mass, "m0")
show("Wrong A, 3 x DOS mass", A_wrong_three, "A cm^-2 K^-2")
show("Wrong A, total DOS mass", A_wrong_total, "A cm^-2 K^-2")
show("Barrier error, 3 x DOS mass",
     1e3 * kT_eV * np.log(A_star / A_wrong_three), "meV", 3)
show("Barrier error, total DOS mass",
     1e3 * kT_eV * np.log(A_star / A_wrong_total), "meV", 3)
show("Temperature", T, "K")
show("Hot temperature", T_hot, "K")
show("kT at 300 K", kT_eV, "eV")
show("Nc at 300 K", Nc * 1e-6, "cm^-3", 4)
show("v_R at 300 K", v_R * 100, "cm/s", 4)
show("Barrier, rough", barrier, "eV")
show("Doping", doping_cm, "cm^-3")
show("Relative permittivity, rough", eps_r)
show("Mobility, rough", mobility_cm, "cm2/Vs")
show("Drift layer", drift_um, "um")
show("Target current density", J_target, "A/cm2")
show("Saturation J at 300 K", saturation(T), "A/cm2", 4)
show("Saturation J at 450 K", saturation(T_hot), "A/cm2", 4)
show("Junction voltage at 300 K", V, "V", 4)
show("Junction voltage at 450 K", junction_voltage(T_hot), "V", 4)
show("Fermi depth below band edge", fermi_depth, "eV", 4)
show("Band bending at bias", bending, "V", 4)
show("Depletion width at bias", width * 1e9, "nm", 4)
show("Interface field at bias", field * 1e-8, "MV/cm", 3)
show("Breakdown field, rough", breakdown_MVcm, "MV/cm")
show("Field/breakdown", 100 * field * 1e-8 / breakdown_MVcm, "%", 3)
show("Image crest distance", crest * 1e9, "nm", 3)
show("Image lowering", lowering * 1e3, "meV", 3)
show("Image current factor", image_factor, digits=3)
show("Crest hbar*omega", hbar * omega / q * 1e3, "meV", 3)
show("Crest parameter a", a_crest, digits=3)
show("Ideal parabolic-crest transmission factor", crest_factor, digits=4)
show("Supply velocity v_D", v_D * 100, "cm/s", 3)
show("Supply current factor", supply_factor, digits=3)
show("Second-band gap, rough", second_gap, "eV")
show("Second-band addition, 300 K", 100 * second_cold, "%", 3)
show("Second-band addition, 450 K", 100 * second_hot, "%", 3)
show("Nonparabolicity alpha, rough", alpha, "1/eV")
show("Nonparabolic addition", 100 * (np_factor - 1), "%", 3)
show("Degeneracy reduction", 100 * z / 4, "%", 3)
show("Drift-layer series drop", series_drop * 1e3, "mV", 3)
print("done: every assertion held")
```

Printed output:

```
Mass m1, Gamma-M: 0.57 m0
Mass m2, M-K: 0.28 m0
Mass m3, c axis: 0.33 m0
sqrt(m1*m2): 0.3995 m0
Free-electron A0: 120.17 A cm^-2 K^-2
One-valley A: 48.009 A cm^-2 K^-2
Three-valley A_star: 144.03 A cm^-2 K^-2
Direct k-space sum: 144.03 A cm^-2 K^-2
4-degree off-cut A: 143.985 A cm^-2 K^-2
Off-cut change: -0.03 %
In-plane <11-20> normal A: 134.09 A cm^-2 K^-2
One-valley DOS mass: 0.37484 m0
Wrong A, 3 x DOS mass: 135.14 A cm^-2 K^-2
Wrong A, total DOS mass: 93.7 A cm^-2 K^-2
Barrier error, 3 x DOS mass: 1.65 meV
Barrier error, total DOS mass: 11.1 meV
Temperature: 300 K
Hot temperature: 450 K
kT at 300 K: 0.025852 eV
Nc at 300 K: 1.728e+19 cm^-3
v_R at 300 K: 4.683e+06 cm/s
Barrier, rough: 1.6 eV
Doping: 1e+16 cm^-3
Relative permittivity, rough: 10
Mobility, rough: 900 cm2/Vs
Drift layer: 10 um
Target current density: 1 A/cm2
Saturation J at 300 K: 1.713e-20 A/cm2
Saturation J at 450 K: 3.513e-11 A/cm2
Junction voltage at 300 K: 1.177 V
Junction voltage at 450 K: 0.9335 V
Fermi depth below band edge: 0.1927 eV
Band bending at bias: 0.2307 V
Depletion width at bias: 159.7 nm
Interface field at bias: 0.0289 MV/cm
Breakdown field, rough: 2.5 MV/cm
Field/breakdown: 1.16 %
Image crest distance: 3.53 nm
Image lowering: 20.4 meV
Image current factor: 2.2
Crest hbar*omega: 19.4 meV
Crest parameter a: 0.12
Ideal parabolic-crest transmission factor: 1.024
Supply velocity v_D: 2.43e+07 cm/s
Supply current factor: 0.838
Second-band gap, rough: 0.12 eV
Second-band addition, 300 K: 0.964 %
Second-band addition, 450 K: 4.53 %
Nonparabolicity alpha, rough: 0.3 1/eV
Nonparabolic addition: 1.55 %
Degeneracy reduction: 1.93e-06 %
Drift-layer series drop: 0.694 mV
done: every assertion held
```
